# Image Energy of a Charge at a Thomas-Fermi Metal Surface

An electron injected from a metal gate into an oxide polarizes the metal it leaves. If the metal is ideal, with all its induced charge on a mathematical surface, the classical image energy diverges as the electron approaches that surface. This problem replaces the ideal metal by one that screens over a finite depth and follows the consequences for the injection barrier.

The metal fills $z<0$ and the dielectric fills $z>0$. Until part (f), both have the same background permittivity $\varepsilon$. The metal also has mobile electrons with density of states $D$ per unit energy and volume at the Fermi level. A point charge of magnitude $q$, the elementary charge, sits at $z=d$. The metal responds linearly, locally and statically, and its edge is sharp.

The algebra uses atomic units, in which $4\pi\varepsilon_0=1$. The symbol $\varepsilon$ is the absolute permittivity, so $\varepsilon=\varepsilon_r/4\pi$, and the potential of a charge in an unbounded medium is $q/(4\pi\varepsilon r)$. Written this way, the formulas also hold in SI units.

## (a) The response of the metal and the factor one half

**Find the induced charge density from an energy principle, and express the interaction energy $W$ through the induced potential at the charge.**

Let $\rho$ be the induced charge density, $\phi_b$ the potential of the external charge in unbounded dielectric, and $\phi_{\rm ind}$ the potential made by $\rho$. The metal is connected to a reservoir that fixes its chemical potential. A change $\delta n$ of electron density then costs the local energy density $\delta n^2/(2D)$, because $D=dn/d\mu$ is the inverse curvature of the energy density. Since $\rho^2=q^2\delta n^2$,

$$E[\rho]=\int\rho\,\phi_b\,d^3r+\frac12\int\rho\,\phi_{\rm ind}\,d^3r+\int_{z<0}\frac{\rho^2}{2q^2D}\,d^3r .$$

The second term is quadratic in $\rho$, so its variation is $\int\delta\rho\,\phi_{\rm ind}$. Setting the total variation to zero gives, inside the metal,

$$\phi_b+\phi_{\rm ind}+\frac{\rho}{q^2D}=0,\qquad \rho=-q^2D\,\phi=-\varepsilon k_0^2\phi,\qquad k_0^2=\frac{q^2D}{\varepsilon},$$

where $\phi=\phi_b+\phi_{\rm ind}$. Both quadratic terms are positive, so this is a minimum. In the last term of $E$ we replace $\rho/(q^2D)$ by $-\phi$:

$$W=\int\rho\phi_b+\frac12\int\rho\phi_{\rm ind}-\frac12\int\rho(\phi_b+\phi_{\rm ind})=\frac12\int\rho\phi_b .$$

The Coulomb interaction is symmetric, so $\int\rho\phi_b=q\phi_{\rm ind}$ taken at the external charge, and

$$W=\tfrac12\,q\,\phi_{\rm ind}(d).$$

The half includes both the electrostatic and the kinetic cost of rearranging the electrons. The zero of $W$ is the same charge in unbounded dielectric. Reversing the sign of the charge reverses $\phi_{\rm ind}$ too, so $W$ is the same for an electron.

## (b) The energy at any distance

**Solve for the potential and obtain $W(d)$ as a single integral.**

Poisson's equation with the induced density of part (a) is

$$\nabla^2\phi-k_0^2\,\theta(-z)\,\phi=-\frac q\varepsilon\,\delta(\mathbf r-\mathbf r_0).$$

The system is uniform parallel to the surface, so we Fourier transform in that plane, with wavevector of magnitude $k$:

$$\phi_k''-\left[k^2+k_0^2\theta(-z)\right]\phi_k=-\frac q\varepsilon\,\delta(z-d).$$

In unbounded dielectric the solution is $q\,e^{-k|z-d|}/(2\varepsilon k)$, whose slope jumps by $-q/\varepsilon$ at $z=d$. With the metal present we add a reflected wave outside and allow a decaying wave inside:

$$\phi_k=\frac{q\,e^{-kd}}{2\varepsilon k}\times\begin{cases}e^{kz}+R\,e^{-kz}, & 0<z<d,\\ T\,e^{\kappa z}, & z<0,\end{cases}\qquad \kappa=\sqrt{k^2+k_0^2}.$$

The potential is continuous at $z=0$. Because the permittivities match and no charge is concentrated on the surface, the slope is continuous too:

$$1+R=T,\qquad k(1-R)=\kappa T\quad\Rightarrow\quad R=\frac{k-\kappa}{k+\kappa}.$$

The reflected wave extends beyond the charge as $e^{-kz}$, so at $z=d$ it equals $qRe^{-2kd}/(2\varepsilon k)$. The inverse transform has measure $d^2k/(2\pi)^2=k\,dk/(2\pi)$ after the angular integral:

$$\phi_{\rm ind}(d)=\frac{q}{4\pi\varepsilon}\int_0^\infty R\,e^{-2kd}\,dk .$$

With the half from part (a),

$$W(d)=-\frac{q^2}{8\pi\varepsilon}\int_0^\infty\frac{\kappa-k}{\kappa+k}\,e^{-2kd}\,dk .$$

For $k_0\to\infty$ the fraction tends to one and the integral to $1/(2d)$. This recovers the ideal image energy $-q^2/(16\pi\varepsilon d)$.

## (c) The charge at contact

**Evaluate $W(0)$, and compare it with the energy of the same charge deep inside the metal.**

Multiplying numerator and denominator by $\kappa-k$, and using $\kappa^2-k^2=k_0^2$, gives

$$\frac{\kappa-k}{\kappa+k}=\frac{(\kappa-k)^2}{k_0^2}.$$

At large $k$, $\kappa-k\approx k_0^2/2k$, so this falls as $k_0^2/4k^2$ and the integral converges even at $d=0$. Short waves penetrate the metal too little to be screened by it. Substituting $k=k_0\sinh t$ gives $\kappa-k=k_0e^{-t}$ and $dk=k_0\cosh t\,dt$:

$$\int_0^\infty\frac{(\kappa-k)^2}{k_0^2}\,dk=k_0\int_0^\infty\frac{e^{-t}+e^{-3t}}2\,dt=\frac{k_0}{2}\left(1+\frac13\right)=\frac{2k_0}{3}.$$

Therefore

$$\boxed{W(0)=-\frac{q^2k_0}{12\pi\varepsilon}}$$

In terms of relative permittivity this is $-q^2k_0/(3\varepsilon_r)$ in atomic units. At fixed $D$, $k_0\propto\varepsilon^{-1/2}$, so $|W(0)|\propto\varepsilon^{-3/2}$ as the common permittivity is changed.

For a charge at depth $s$ in the metal, $k$ and $\kappa$ exchange roles in the reflection. Subtracting the unbounded-dielectric potential at the charge leaves

$$\phi_{k,\rm ind}=\frac q{2\varepsilon}\left[\frac1\kappa\left(1+\frac{\kappa-k}{\kappa+k}e^{-2\kappa s}\right)-\frac1k\right].$$

At $s=0$ the bracket is $2/(\kappa+k)-1/k=R/k$, which agrees with the outside solution, so the energy is continuous. For $s\to\infty$ the reflected term vanishes and

$$W_{\rm bulk}=\frac{q^2}{8\pi\varepsilon}\int_0^\infty\left(\frac k\kappa-1\right)dk=\frac{q^2}{8\pi\varepsilon}\Big[\kappa-k\Big]_0^\infty=-\frac{q^2k_0}{8\pi\varepsilon}.$$

Contact thus has two thirds of the bulk screening energy. As a test, the mode equation was solved on a grid and the energy functional of part (a) was summed over $k$. For $q=\varepsilon=k_0=1$ this gave $-0.026526$, the same to the digits shown as $-1/12\pi$.

## (d) Close to the surface and far from it

**Find the leading behaviour of $W$ for $k_0d\ll1$ and $k_0d\gg1$.**

Let $x=k_0d$ and $u=k/k_0$, and write $W=-(q^2k_0/8\pi\varepsilon)\,I(x)$ with

$$I(x)=\int_0^\infty f(u)e^{-2xu}du,\qquad f(u)=\left(\sqrt{1+u^2}-u\right)^2 .$$

Far away, small $u$ dominates. There $f=1+2u^2-2u\sqrt{1+u^2}=1-2u+2u^2-u^3+\dots$. Since $\int_0^\infty u^ne^{-2xu}du=n!/(2x)^{n+1}$,

$$I=\frac1{2x}-\frac1{2x^2}+\frac1{2x^3}-\frac3{8x^4}+\dots$$

The first three terms are those of $1/[2(x+1)]$, whose fourth term is $-1/(2x^4)$. Hence

$$W(d)\simeq-\frac{q^2}{16\pi\varepsilon\,(d+1/k_0)},\qquad k_0d\gg1,$$

with a leading relative error $1/(4x^3)$. The image plane lies one screening length inside the metal. Extrapolated to contact, this form gives $-q^2k_0/(16\pi\varepsilon)$, which is three quarters of the true value.

Near the surface, expanding the exponential directly fails because $uf\approx1/4u$ is not integrable. We split

$$I(0)-I(x)=\int_0^\infty f(u)\left(1-e^{-2xu}\right)du$$

at a point $U$ with $1\ll U\ll1/x$. Below $U$ the bracket is $2xu$, and with $u=\sinh t$,

$$2x\int_0^U uf\,du=\frac x2\int_0^{\ln 2U}\left(1-e^{-4t}\right)dt\simeq\frac x2\left(\ln2U-\frac14\right).$$

Above $U$ we use $f\simeq1/4u^2$ and $v=2xu$:

$$\frac x2\int_{2xU}^\infty\frac{1-e^{-v}}{v^2}dv\simeq\frac x2\left(1-\gamma-\ln2xU\right).$$

This follows by parts: the boundary term tends to 1, and $\int_y^\infty e^{-v}dv/v\simeq-\gamma-\ln y$ for small $y$, with $\gamma$ Euler's constant. In the sum $U$ cancels. With $I(0)=2/3$,

$$W(d)\simeq W(0)\left[1+\frac{3k_0d}{4}\left(\ln k_0d+\gamma-\frac34\right)\right].$$

The energy is finite at contact, but the attractive force still diverges logarithmically. That divergence belongs to a point charge at the sharp edge of a metal with purely local response.

## (e) The barrier in an applied field

**An applied field pulls electrons out of the metal with force $qF$ in the dielectric. Find the barrier profile and, when the far form of $W$ applies, its maximum.**

The applied field also enters the metal. The electron's potential energy there obeys $U''=k_0^2U$ and vanishes deep inside, so $U=U_0e^{k_0z}$. Its slope at the surface must equal the slope $-qF$ outside, so $U_0=-qF/k_0$. Let $\Phi$ be the height of the dielectric's conduction edge above the Fermi level without field or image. Because the response is linear, the contributions add:

$$V(z)=\Phi-qF\left(z+\frac1{k_0}\right)+W(z).$$

In the far form of part (d), field and image depend on the same distance $s=z+1/k_0$:

$$V\simeq\Phi-qFs-\frac{a}{s},\qquad a=\frac{q^2}{16\pi\varepsilon}.$$

Setting $dV/ds=0$ gives $s_*=\sqrt{a/qF}$, and the lowering is

$$\Phi-V_{\max}\simeq2\sqrt{a\,qF}=\sqrt{\frac{q^3F}{4\pi\varepsilon}} .$$

This is the Schottky lowering of an ideal metal. Screening leaves it unchanged at this level of approximation, but moves the barrier top towards the metal by $1/k_0$. The argument requires $s_*$ to exceed $1/k_0$ by enough for the far form to hold at the top.

## (f) Unequal backgrounds

**Let the metal background be $\varepsilon_m\neq\varepsilon$, with $D$ fixed. Does the contact energy remain finite?**

Inside the metal, $\kappa_m^2=k^2+q^2D/\varepsilon_m$. The normal displacement is now continuous instead of the slope:

$$\varepsilon k(1-R)=\varepsilon_m\kappa_m(1+R)\quad\Rightarrow\quad R=\frac{\varepsilon k-\varepsilon_m\kappa_m}{\varepsilon k+\varepsilon_m\kappa_m}.$$

For large $k$, $\kappa_m\to k$ and $R\to(\varepsilon-\varepsilon_m)/(\varepsilon+\varepsilon_m)$, which is not zero. The polarization of the backgrounds is also linear, so its energy cost is again half its interaction with the charge, and $W=\tfrac12q\phi_{\rm ind}(d)$ still holds. Small $d$ selects large $k$, so

$$W\to\frac{q^2}{16\pi\varepsilon d}\,\frac{\varepsilon-\varepsilon_m}{\varepsilon+\varepsilon_m}\qquad(d\to0).$$

The energy diverges, upwards if the metal background is the less polarizable one and downwards otherwise. In this sharp-edge model the finite result of part (c) therefore requires matched backgrounds.

## (g) A gate on hafnium oxide

**Take rough values for a free-electron model of a TiN-like gate on HfO₂: electron density $5\times10^{22}\ \mathrm{cm^{-3}}$ with free mass, $\Phi=2.5$ eV, optical $\varepsilon_r=4$, tunnelling mass $0.2$ electron masses, field 4 MV/cm and film thickness 8 nm. Find the contact energy and the barrier, and judge the model.**

The free-electron relations give $k_F=(3\pi^2n)^{1/3}=11.40\ \mathrm{nm^{-1}}$, $E_F=4.949$ eV and

$$D=\frac{3n}{2E_F}=\frac{1.5\times50}{4.949}=15.15\ \mathrm{eV^{-1}\,nm^{-3}}.$$

For $\varepsilon_r=4$ the ideal image energy at 1 nm is $-0.0900$ eV, so $a=0.0900$ eV nm. Since $q^2/\varepsilon=16\pi a$,

$$k_0=\sqrt{16\pi(0.0900)(15.15)}=8.28\ \mathrm{nm^{-1}},\qquad 1/k_0=0.121\ \mathrm{nm}=1.21\ \text{angstrom},$$

$$W(0)=-\tfrac43ak_0=-\tfrac43(0.0900)(8.28)=-0.99\ \mathrm{eV}=-0.0365\ \text{hartree}.$$

With $qF=0.4$ eV/nm, field penetration lowers the surface by $0.4/8.28=0.048$ eV. The barrier at contact is $2.5-0.048-0.994=1.46$ eV, where the ideal-metal barrier would fall without limit.

The estimate of part (e) gives $s_*=\sqrt{0.0900/0.4}=0.474$ nm and a lowering of $2\sqrt{0.0900\times0.4}=0.379$ eV. The full integral gives the same lowering within 1 meV. It puts the top at 0.357 nm, against $0.474-0.121=0.353$ nm from the shifted plane.

The WKB transmission at the Fermi level is $e^{-S}$, with $S=(2/\hbar)\int\sqrt{2m^*V}\,dz$ over the region $z>0$ where $V>0$. At fixed $\Phi$, $F$ and mass, $S$ is 30.19 for the triangular barrier without image, 29.02 for the ideal metal and 28.60 for the Thomas-Fermi metal. The last step raises $e^{-S}$ by $e^{0.42}\approx1.5$. This is the net of two opposing effects: field penetration alone gives a factor 2.4, and the weaker image alone gives 0.64. The WKB prefactor is left out, and it differs between a barrier that begins with a step and one that begins with a singular well. Integrating the Schrödinger equation directly gives a gain between about 1.3 and 2.1, depending on where the ideal well is cut off and on the mass taken in the metal. This gain depends on the free-electron $D$, which ignores the d bands of TiN. If $D$ were two or three times larger, $W(0)$ would be $-1.41$ or $-1.72$ eV and the gain would fall to about 1.25 or 1.15. Away from contact, the Thomas-Fermi barrier is nearly the ideal one moved by $1/k_0$ towards the metal. Its exit point accordingly moves from 6.21 to 6.09 nm, and part of the ideal barrier's inner side is cut off by the surface.

Real stacks depart from these assumptions, some of them strongly. The film is thick for a logic gate, where the high-k layer is a few nanometres; it was chosen so that the electron emerges inside the oxide. The field is 0.8 of a rough breakdown field of 5 MV/cm. A large electrostatic omission is the slow lattice response of HfO₂, whose static $\varepsilon_r$ is roughly 20. The steady displacement entering the metal is then five times larger at the same oxide field. If the metal background stays at 4, the surface drops by a further 0.19 eV and the transmission rises about 30-fold, far more than the 1.5-fold gain found above.

For the oxide's part in the image, the optical value is reasonable near the gate. The estimated traversal time of the first nanometre is 0.53 fs, or 0.04 rad of a 0.05 eV phonon. Over the whole barrier the phase is 0.45 rad, so some lattice response is to be expected there. The metal does not respond instantly either. With both backgrounds at 4, its free-electron surface plasmon has an energy of about 2.9 eV. The electron reaches the barrier top in an estimated 0.19 fs, a plasmon phase of only 0.85 rad, so the static image is a rough approximation there and closer in. With the metal background still at 4, a fully static oxide response would reduce the image energy at the barrier top from $-0.189$ to about $-0.01$ eV.

Background mismatch matters most near contact. For $\varepsilon_m/\varepsilon_0=2$ and 8, the energy at the top is $-0.168$ and $-0.206$ eV, but at 0.01 nm it is $+1.8$ and $-3.5$ eV. The contact value is uncertain even with matched backgrounds. About 13% of it comes from in-plane $k>2k_F$. A free-electron gas screens much less than Thomas-Fermi theory assumes once the full three-dimensional wavevector exceeds $2k_F$, so this share understates the error. Lindhard screening with specular reflection at the surface gives $W(0)\approx-0.81$ eV, 18% smaller in magnitude, while the WKB gain stays near 1.5. Linear response also requires the total potential energy in the metal to be small compared with $E_F$. For a charge at contact it grows as the inverse distance from the charge, so linearity fails close to it. Even the induced part at the charge, $2|W(0)|$, is 0.40 of $E_F$. Electron spill-out and atomic structure also act on the scale of $1/k_0$ and are absent here. Spill-out lets induced charge sit outside the edge, which works against the inward shift of the image plane. If it cancelled that shift while the oxide barrier still began at $z=0$, the 1.5-fold gain would vanish; moving the screening edge out by $1/k_0$ in this model turns it into a factor of about 0.85. The 30-fold factor rests on the same penetration depth and would shrink with it.

The far electrode shifts the energy at the top by only about $-0.09$ meV. Temperature multiplies the current at 300 K by about 1.5 when $S$ is linearized in energy, a factor similar to that from finite screening. The tunnelling mass matters far more: halving it reduces $S$ from 28.6 to 20.2. Current through traps is not included and may dominate in a real oxide. The exponents therefore compare barrier shapes and do not predict a device current. The remaining values are in the numerical output.

## Computed results

```
Contact energy, functional, q=eps=k0=1: -0.026526
Contact energy, formula, same units: -0.026526
Deep-metal energy, same units: -0.039789
INPUT density: 5.0e+22 cm^-3; barrier: 2.50 eV
INPUT permittivity: optical 4.0, static 20.0
INPUT field: 4.0 MV/cm; film: 8.0 nm
INPUT tunnelling mass: 0.20 m_e; temperature: 300 K
INPUT phonon energy: 0.050 eV; breakdown: 5.0 MV/cm
Fermi energy: 4.949 eV; Fermi wavevector: 11.397 nm^-1
Density of states: 15.155 eV^-1 nm^-3
Screening wavevector k0: 8.280 nm^-1
Screening length 1/k0: 0.1208 nm = 1.208 angstrom
Contact image energy: -0.9936 eV = -0.03651 hartree
Deep-metal energy: -1.4903 eV
Shifted-plane value at contact: -0.7452 eV
Image energy (eV): z in nm, Thomas-Fermi, ideal metal, shifted plane
  0.05  -0.5659  -1.8000  -0.5270
  0.10  -0.4215  -0.9000  -0.4076
  0.20  -0.2838  -0.4500  -0.2806
  0.50  -0.1452  -0.1800  -0.1450
  1.00  -0.0803  -0.0900  -0.0803
  2.00  -0.0424  -0.0450  -0.0424
Surface lowering by field penetration: 0.0483 eV
Barrier at contact, Thomas-Fermi: 1.4581 eV
Barrier top position: ideal 0.4743 nm, TF 0.3570 nm
Barrier lowering: ideal 0.3795 eV, TF 0.3802 eV
Inner turning point, ideal metal: 0.0362 nm
Outer turning point: none 6.250, ideal 6.214, TF 6.093 nm
WKB exponent: none 30.189, ideal 29.023, TF 28.600
Transmission ratio ideal/none: 3.209
Transmission ratio TF/none: 4.896
Transmission ratio TF/ideal: 1.526
NEGLECTED EFFECTS
Image energy at TF top, matched: -0.1891 eV
  with metal background 2: -0.1683 eV at top, 1.8159 eV at 0.01 nm
  with metal background 8: -0.2064 eV at top, -3.4739 eV at 0.01 nm
  with static oxide response, metal background 4: -0.0135 eV at top
Traversal time: total 5.935 fs, first nm 0.528 fs
Phonon phase: total 0.451 rad, first nm 0.040 rad
Extra surface lowering from static displacement: 0.1932 eV
  transmission factor from it: 30.47
Far-electrode shift at top: -0.0885 meV
Share of contact energy from k > 2 k_F: 13.3 %
Induced potential energy / Fermi energy: 0.402
Thermal current factor, linearised exponent: 1.473
WKB exponent with half the mass: 20.223
Field / rough breakdown field: 0.80
```
